Dislocation-free top zone of an equilibrium linearly graded buffer, part 2

A SiGe film of graded composition lies on a thick Si(001) substrate. In equilibrium its top zone, of thickness w, has no misfit dislocations, the lines parallel to the interface. Threading segments connect such lines to the surface. The question is how w depends on the misfit gradient g.

Height z runs from the substrate to the surface at z = h, and d = h − z is the depth. The misfit is g z, and compressive in-plane strain ε counts as positive. Two equal, perpendicular arrays each have ρ lines per unit area. These are 60° dislocations with Burgers vector length b, in-plane edge component b_e and energy λ per unit length. M is the biaxial modulus; μ and ν are the average shear modulus and Poisson ratio. The strain is

ε(z) = g z − b_e ∫[0,z] ρ(u) du. (1)

With G the integral of ε from a given height to the surface, the energy is lowest when

M b_e G(z) ≤ λ at every height, with equality where ρ > 0. (4)

For constant λ the film below the free zone is unstrained, with ρ = g/b_e, and

w = √(2λ/(M b_e g)). (5)

ε(h) = g w = √(2λg/(M b_e)). (6)

Here λ = A [ln(R/b) + 1], with a fixed outer cutoff R = 200 nm.

Section 4 used the field of an edge line under a free surface. Section 11 grouped the lines into sheets a distance s = √(b_e/g) apart; the strain jumps from +g s/2 just below each sheet to −g s/2 just above it. A new sheet enters at depth w, when the highest existing one is at w + s.

In the example, grading is 10 % Ge per µm up to 30 % Ge, h = 3000 nm, g = 4.236 × 10⁻⁶ nm⁻¹, b = 0.384 nm, b_e = 0.192 nm, M = 173.95 GPa, A = 0.933 GPa nm², s = 213 nm, w = 309 nm and the surface strain is 0.131 %.

## 12. Line energy that depends on depth

The elastic energy of a line under a free surface depends on its depth. At distances from the line much smaller than d the field is that of a line in bulk material. Farther away the surface cancels much of it, so the outer cutoff is of the order of d. For the half-space field used in Section 4, with a core radius of 0.01, the work of creating an edge line was calculated at depths 1 and 4. It rose with ln d at a slope of 0.5014 in units of μb²/(2π(1 − ν)), where the logarithmic law requires 0.5. As a simple model, we give every line the energy it would have if it were isolated:

λ(d) = A [ln(d/b) + 1], K = A/(M b_e). (9)

In the example K = 0.0279 nm. The argument that led to (4) did not need λ to be constant in depth, so (4) holds with λ replaced by λ(d).

As a function of depth, G is the integral of ε from 0 to d, and dG/dd = ε. In the dislocated region, differentiating M b_e G = λ(d) gives M b_e ε = A/d, or

ε = K/d. (10)

In this model the dislocated region keeps a small compression. A line lowers its own energy λ(d) by moving toward the surface, which pulls it upward; the residual compression pushes it down and balances this pull. At a depth of 1000 nm, (10) gives 0.0028 %, and the numerical minimum of the energy with λ(d) agrees to within 1 %. This compression may be much smaller deep in a real film. In an evenly spaced row whose vertical and screw components alternate in sign, the fluctuating fields of neighbouring lines largely cancel before they reach a distant surface. At a depth of 1.5 spacings the upward pull is below 5 % of its value for an isolated line. If those signs are random, about three quarters of the pull remains on average. Here the spacing is about 213 nm, so (10) shows what isolated-line energies would imply. The density follows from (1):

b_e ρ = g − dε/dz = g + dε/dd = g − K/d². (11)

It is positive for d > √(K/g) = 81 nm, which includes the whole dislocated region found below.

Let w now denote the free-zone thickness for this line energy. At its lower edge the strain must be continuous. A concentrated sheet there would lower the strain just above it to less than K/w. Going upward, G would then fall more slowly than λ(d)/(M b_e), and (4) would be violated. In the free zone, therefore,

ε = K/w + g(w − d), for 0 < d < w.

Integrating from 0 to w and using equality in (4) at d = w:

K + g w²/2 = K [ln(w/b) + 1],

w² = (2K/g) ln(w/b). (12)

The condition must also hold inside the free zone. Let F = G − λ(d)/(M b_e). Then

dF/dd = K/w + g(w − d) − K/d = (w − d)[g − K/(w d)].

Between d = K/(g w) and d = w this is positive, so F rises to its value of zero at d = w and is negative before that. At smaller depths F decreases with d, so its largest value is at the shallow end. The logarithmic law is meaningless for a line within about b of the surface, so we take d = b as that end. There F is approximately g w b − K = 0.0005 − 0.0279 nm, which is negative. The condition holds.

There is also a small change at the bottom of the film. The misfit starts from zero at z = 0 and cannot supply the strain K/d required by (10) until g z reaches about K/h. This leaves a layer of thickness K/(g h), about 2 nm, without lines next to the substrate. There ε < K/d, so F decreases with depth and the condition is satisfied.

## 13. The changed exponent

Equation (12) contains w on both sides. For the example 2K/g = 1.319 × 10⁴ nm², and the solution is w = 296 nm, with ln(w/b) = 6.65. The numerical minimum gives the same value. To find the local exponent, take the logarithm of (12) and differentiate, with L = ln(w/b):

2 d(ln w) = −d(ln g) + d(ln w)/L,

d(ln w)/d(ln g) = −L/(2L − 1). (13)

For L = 6.65 this is −0.541. Numerical minima at half and at twice the example gradient give −0.5405. The inverse square root is thus the limit of large L, and L grows slowly as the gradient is reduced.

The table compares the two line energies. The constant one keeps its 200 nm cutoff in every row.

Gradient (% Ge/µm) | w, constant λ (nm) | w, depth-dependent λ (nm)
5 | 438 | 430
10 | 309 | 296
20 | 219 | 203
50 | 138 | 123

At 5 % Ge per µm the depth-dependent value is about 2 % below the constant one. At 50 % Ge per µm it is about 11 % below. The good agreement at gentle gradients depends on the chosen cutoff of 200 nm, which is comparable with the depths in question.

In regularly ordered rows deep in the film, neighbouring lines limit the fluctuating field of each line at about the spacing s, which in the smooth solution is the same at every depth. Using R = s in the constant-λ formula gives w = 311 nm, almost the original value. For a given film λ is then a constant, but it changes from one gradient to another. With Λ = ln(s/b) + 1 = 7.32 and s proportional to g^(−1/2), d(ln λ)/d(ln g) = −1/(2Λ). From (5) the exponent becomes

−½ − 1/(4Λ) = −0.534.

The choice R = s ignores a numerical factor. For a single evenly spaced row of 60° lines whose vertical and screw components alternate in sign, with the core convention of (9), the effective cutoff is about 0.43 s, which gives w = 292 nm. Rows stacked a distance s apart also interact. The cutoff is then about 0.67 s (w = 302 nm) if like signs lie above one another, and about 0.29 s (w = 283 nm) if the signs form a checkerboard. These values leave out the sawtooth strain between rows described in Section 11, which would add about 6 nm. The exponent is about −0.54 in each case. If those signs are random, their fields are not screened by the neighbours, and w is about 281 nm with nearly the same exponent. Real lines are neither isolated nor perfectly ordered, so none of these cutoffs is exact. All of them steepen the exponent, by 0.03 to 0.05 for this example.

## 14. A cap of constant composition

Graded buffers are often finished with a layer of constant composition. Let its thickness be c, with constant λ again. Suppose that the free zone consists of the cap and the top thickness q of the graded part. The strain rises from 0 to g q in the graded part and stays at g q in the cap. Equality in (4) at the lower edge reads

g q²/2 + g q c = g w²/2,

where w is the value (5) without a cap. The positive root is

q = √(c² + w²) − c.

Higher up, G is smaller because the strain is positive throughout the free zone, so (4) holds. For c = 1000 nm in the example, q = 47 nm, and the cap strain is g q = 0.020 % instead of 0.131 %. In equilibrium, adding a cap therefore draws misfit lines farther up into the graded part and lowers the surface strain. The total free thickness, √(c² + w²), no longer follows an inverse square root in g unless c is much smaller than w. This result requires q to be smaller than the thickness of the graded part, and enough dislocation motion during growth of the cap.

## 15. Comparison with a real SiGe buffer

A gradient near 10 % Ge per µm, growth near 1073 K and a threading density near 10⁵ cm⁻² are roughly typical of good relaxed SiGe buffers on silicon. The elastic constants used here are rough values for a silicon-rich alloy, held fixed through the film. The lattice constant of real SiGe lies below the linear interpolation, so the misfit at 30 % Ge is nearer 1.15 % at room temperature. At the growth temperature thermal expansion raises it to about 1.2 %, and w is then about 311 nm. An assumption that can fail in a real buffer is equilibrium, because lines must glide to relieve the misfit and can be blocked by other lines. In the estimates below, with the assumed reference speed, limited glide speed alone adds about 7 % to the surface strain in hot growth if the speed is linear in stress, and several times more if it is quadratic. The reference speed is uncertain by about an order of magnitude, and a lower value can make the correction as large as the equilibrium strain itself. In cooler growth it can invalidate the equilibrium result. Blocking is not included in them.

**Glide speed.** Suppose that the film grows at rate r and has n threading segments per unit area, half of them serving each array. A segment moving at speed v lays down misfit line at the rate v, so the relief grows at the rate b_e(n/2)v. To keep pace with the grading this must equal g r:

v = 2g r/(n b_e).

For r = 1 nm/s and n = 10⁵ cm⁻² = 10⁻⁹ nm⁻², v = 44 µm/s. As a rough mobility law, let the speed be proportional to the excess stress, with 1 µm/s at 0.5 GPa and 823 K and an activation energy of 2.2 eV. At 1073 K the required excess strain is then 0.009 %, about 7 % of the equilibrium surface strain. At 873 K it is 2.1 %, more than the entire misfit of 1.27 % at the top of the film. With these inputs the equilibrium state cannot be maintained at the lower temperature. The film would have to grow more slowly or acquire more threading segments. For this linear law the required excess strain is proportional to r/n and inversely proportional to the reference speed. The stress here is the biaxial stress M ε. If 0.5 GPa is instead the shear stress resolved on the slip system, the excess is √6 times larger and the surface strain at 1073 K rises by about 19 %. Speeds reported for 60° lines in pure bulk silicon are roughly an order of magnitude lower. With 0.07 µm/s at the reference point, the excess at 1073 K is 0.13 %, as large as the equilibrium surface strain, and the surface strain becomes about 2.5 times its equilibrium value. If the speed grew as the square of the stress, through the same reference point, the required excess, averaged along the segment in the free zone, would be 0.05 % at 1073 K, or 39 % of the equilibrium surface strain, and 0.8 % at 873 K. At 1073 K the surface strain itself would then rise by about 47 %, because the strain is largest at the top of the thickened zone. Both estimates hold n fixed. At 44 µm/s, a segment would travel about 12 cm in the roughly 2700 s of growth after the first lines become favourable, a distance comparable with the size of a wafer. Segments that reach the edge or annihilate must therefore be replaced by new ones, and any extra strain needed to create them is not included.

**Cooling.** Germanium expands more with temperature than silicon, by roughly 3 × 10⁻⁶ K⁻¹. On cooling from 1073 K to 300 K, a layer with 30 % Ge gains a tensile strain of

0.30 × 3 × 10⁻⁶ × 773 = 0.070 %.

This is 0.53 of the compressive surface strain at growth. If the dislocations no longer move, the surface strain falls from 0.131 % to about 0.06 %, while the free zone keeps its thickness. A strain measured at room temperature should therefore not be inserted directly into (6).

**Elastic anisotropy.** The modulus M belongs to the (001) plane of a cubic crystal. Replacing it by the isotropic average value of 205 GPa, with λ unchanged, reduces w from 309 to 285 nm, or by 8 %. The line energy is less sensitive. The anisotropic value of A for the same cubic constants is 0.909 GPa nm² instead of 0.933, which gives w = 305 nm.

For this example the discreteness of the lines matters more than the choice of modulus, while the cutoffs compared in Section 13 matter about as much as the modulus. A statement that the equilibrium free zone is a few hundred nanometres thick is justified, whereas the third digit of 309 nm has meaning only within the smooth model. The numerical output below lists the values behind these estimates.

Table of computed values

```
C11, C12, C44 = 160, 62, 77 GPa
lattice constants Si, Ge = 0.543, 0.566 nm
full Ge/Si misfit = 4.24 %
grading = 10 % Ge per um, to 30 % Ge
film thickness h = 3000 nm
misfit gradient g = 4.236e-06 1/nm
Burgers length b = 0.3840 nm, edge part be = 0.1920 nm
biaxial modulus M = 173.9 GPa
average shear modulus = 65.8 GPa, Poisson ratio = 0.218
line-energy prefactor A = 5.82 eV/nm
fixed cutoff = 200 nm
line energy lam = 42.3 eV/nm = 6.771 GPa nm^2
length lam/(M be) = 0.2027 nm, K = 0.02794 nm
row relief above, below = 1.000000, 0.000000 (b/spacing)
log slope of cut work = 0.5014 (field units; ideal 1/2)
free zone w, formula = 309.4 nm
free zone w, numerical minimum = 309.5 nm (grid 0.5 nm)
surface strain g w = 0.1311 %, numerical 0.1310 %
misfit at film top g h = 1.271 %
relieved misfit at top, numerical = 1.140 %
dislocation density per array g/be = 2.206e+09 1/cm^2
fitted exponent, constant lam = -0.4997
5 % Ge/um: w = 437.6 nm, with depth-dependent energy 430.5 nm
10 % Ge/um: w = 309.4 nm, with depth-dependent energy 296.2 nm
20 % Ge/um: w = 218.8 nm, with depth-dependent energy 203.4 nm
50 % Ge/um: w = 138.4 nm, with depth-dependent energy 123.4 nm
depth-dependent energy: w = 296.2 nm, numerical 296.0 nm
its ln(w/b) = 6.648
its exponent = -0.5407, numerical -0.5405
its strain at 1000 nm depth = 0.00279 %
mean dislocation spacing s = 212.9 nm, w/s = 1.453
new sheet enters at depth = 309.4 nm
top sheet depth just before entry = 522.3 nm
w with cutoff set to s = 310.7 nm
isotropic modulus = 204.9 GPa, giving w = 285.1 nm
thermal expansion difference Ge-Si = 3.0e-06 1/K
growth, low growth, room T = 1073, 873, 300 K
tensile thermal strain at top on cooling = 0.0696 %
thermal strain / surface strain = 0.53
growth rate = 1.0 nm/s, threads = 1e+05 1/cm^2
glide speed needed = 44.1 um/s
mobility law: 1 um/s at 0.5 GPa, 823 K; barrier 2.2 eV
excess strain needed at 1073 K = 0.0092 %
excess strain needed at 873 K = 2.146 %
```
